# Implicit Midpoint Coupling of a Macrospin to a Transistor–Junction Circuit: verification in Python

```python
# RESULT UNDER TEST
# Implicit midpoint steps for a macrospin coupled to a tunnel junction and a
# transistor conserve |m| and close the magnetic and electrical energy ledgers
# at every step size, while the trajectory itself converges as step squared.
#
# m: unit moment of the free layer; p = z: unit moment of the fixed layer
# J: total angular momentum (eV ns); E = -K mz^2 + K2 my^2 (eV)
# v: drain-node voltage; bitline - v: junction voltage
# Internal units: ns, V, eV, elementary charge; current is in charges per ns.
# Device and material parameters are rough typical values for bcc-Fe/MgO.
import math
from types import SimpleNamespace
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, solve_ivp
from scipy.interpolate import KroghInterpolator
from scipy.optimize import brentq

HBAR = sc.hbar / sc.e * 1e9
KT = sc.k * 300 / sc.e
MICRO = 1e-15 / sc.e       # charges/ns per microampere; charges/V per fF

# Free layer
DIAMETER, THICKNESS = 40.0, 1.0          # nm
LATTICE, ATOM_MOMENT = 0.287, 2.2        # nm, Bohr magnetons
AREA = math.pi * DIAMETER**2 / 4
VOLUME = AREA * THICKNESS
ATOMS = 2 * VOLUME / LATTICE**3
SPIN = ATOMS * ATOM_MOMENT / 2           # units of hbar, g factor 2
J = HBAR * SPIN
K, K2, ALPHA = 1.5, 0.05, 0.01
TILT = 0.13

# Tunnel junction
RA, POL, V_HALF = 5.0, 0.65, 0.6         # ohm um^2, none, V
R_PAR = RA / (AREA * 1e-6)
G_MEAN_US = 1e6 / R_PAR / (1 + POL**2)
G_MEAN = G_MEAN_US * MICRO
R_ANTI = 1e6 / (G_MEAN_US * (1 - POL**2))
KAPPA = HBAR * POL * G_MEAN / 2          # torque per junction volt

# Transistor and node
MOBILITY, OXIDE, WIDTH, LENGTH = 200.0, 1.5, 135.0, 90.0
V_GATE, V_THRESH, SLOPE = 1.2, 0.4, 1.25
COX = 3.9 * sc.epsilon_0 / (OXIDE * 1e-9)
BETA_UA = MOBILITY * 1e-4 * COX * WIDTH / LENGTH * 1e6
BETA = BETA_UA * MICRO
CAP_FF = 5.0
CAP = CAP_FF * MICRO

# Bit-line pulse
V_WRITE, RAMP, FALL_START, T_END = 0.8, 0.2, 4.0, 4.8
I3 = np.eye(3)


def skew(a):
    return np.array([[0., -a[2], a[1]], [a[2], 0., -a[0]], [-a[1], a[0], 0.]])


P_CROSS = skew((0., 0., 1.))


def pulse(t):
    def smooth(x):
        x = min(1.0, max(0.0, x))
        return x * x * (3 - 2 * x)
    return V_WRITE * (smooth(t / RAMP) - smooth((t - FALL_START) / RAMP))


def junction(voltage, c):
    """Current and its derivatives with respect to voltage and c = m.p."""
    q = (voltage / V_HALF)**2
    current = G_MEAN * voltage * (1 + POL**2 * c / (1 + q))
    by_voltage = G_MEAN * (1 + POL**2 * c * (1 - q) / (1 + q)**2)
    by_c = G_MEAN * voltage * POL**2 / (1 + q)
    return current, by_voltage, by_c


def transistor(v, scale=1.0):
    """Smooth channel current and drain conductance; source grounded."""
    u = (V_GATE - V_THRESH) / (SLOPE * KT)
    forward = math.log1p(math.exp(u / 2))
    x = math.exp((u - v / KT) / 2)
    reverse = math.log1p(x)
    pre = 2 * SLOPE * BETA * KT * scale
    return pre * KT * (forward**2 - reverse**2), pre * reverse * x / (1 + x)


def dc_node(bitline, c, scale=1.0):
    return brentq(lambda v: junction(bitline - v, c)[0]
                  - transistor(v, scale)[0], 0, bitline, xtol=1e-14)


def energy(m, k2):
    return -K * m[2]**2 + k2 * m[1]**2


def advance(m0, v0, h, bitline, k2=K2, cap=CAP, theta=0.5):
    """One coupled Newton solve: theta=1/2 midpoint, theta=1 backward Euler."""
    hess = np.diag([0., 2 * k2, -2 * K])
    m1, v1 = m0.copy(), v0
    res, jac = np.empty(4), np.zeros((4, 4))
    for iteration in range(1, 31):
        dm = m1 - m0
        ms, vs = m0 + theta * dm, v0 + theta * (v1 - v0)
        vj = bitline - vs
        ij, gj, jc = junction(vj, ms[2])
        idrain, gd = transistor(vs)
        linear = (hess + KAPPA * vj * P_CROSS) * (h / J)
        w = linear @ ms + ALPHA * dm
        sm = skew(ms)
        res[:3] = dm - sm @ w
        res[3] = v1 - v0 - h * (ij - idrain) / cap
        jac[:3, :3] = I3 + theta * skew(w) - sm @ (theta * linear + ALPHA * I3)
        jac[:3, 3] = theta * h * KAPPA / J * (sm @ (P_CROSS @ ms))
        jac[3, 2] = -theta * h * jc / cap
        jac[3, 3] = 1 + theta * h * (gj + gd) / cap
        update = np.linalg.solve(jac, res)
        m1 = m1 - update[:3]
        v1 = v1 - update[3]
        if np.max(np.abs(update)) < 1e-11:
            return m1, float(v1), iteration
    raise RuntimeError("Newton iteration did not converge")


START = np.array([math.sin(TILT), 0., -math.cos(TILT)])


def run(h, duration=T_END, drive=pulse, start=START, v_start=0.0,
        k2=K2, cap=CAP, theta=0.5):
    count = int(round(duration / h))
    moments, volts = np.empty((count + 1, 3)), np.empty(count + 1)
    moments[0], volts[0] = start, v_start
    # damping heat, torque work, junction input, transistor heat, supply
    ledger = np.zeros(5)
    path_squared, iterations = 0.0, 0
    for n in range(count):
        bit = drive((n + theta) * h)
        m0, v0 = moments[n], volts[n]
        m1, v1, used = advance(m0, v0, h, bit, k2, cap, theta)
        dm = m1 - m0
        ms, vs = m0 + theta * dm, v0 + theta * (v1 - v0)
        vj = bit - vs
        ij, idrain = junction(vj, ms[2])[0], transistor(vs)[0]
        square = float(dm @ dm)
        ledger += (ALPHA * J * square / h,
                   KAPPA * vj * (ms[1] * dm[0] - ms[0] * dm[1]),
                   h * vj * ij, h * vs * idrain, h * bit * ij)
        path_squared += square
        iterations += used
        moments[n + 1], volts[n + 1] = m1, v1
    mag_gap = (energy(moments[-1], k2) - energy(moments[0], k2)
               + ledger[0] - ledger[1])
    stored = cap * (volts[-1]**2 - volts[0]**2) / 2
    elec_gap = ledger[4] - ledger[2] - ledger[3] - stored
    return SimpleNamespace(t=np.arange(count + 1) * h, m=moments, v=volts,
                           ledger=ledger, mag_gap=mag_gap, elec_gap=elec_gap,
                           path=path_squared, newton=iterations / count)


def crossing(result):
    z = result.m[:, 2]
    k = int(np.flatnonzero((z[:-1] < 0) & (z[1:] >= 0))[0])
    part = slice(k - 1, k + 3)
    return float(KroghInterpolator(z[part], result.t[part])(0.0))


# Torque from explicit spin-channel flows, not from its closed formula.
def channel_torque(pl, pr, angle):
    left = {1: np.array([1., 0.]), -1: np.array([0., 1.])}
    ca, sa = math.cos(angle / 2), math.sin(angle / 2)
    right = {1: np.array([ca, sa]), -1: np.array([-sa, ca])}
    total = spin_left = spin_right = 0.0
    for s in (1, -1):
        for r in (1, -1):
            flow = (1 + s * pl) * (1 + r * pr) * (left[s] @ right[r])**2
            total += flow
            spin_left += s * flow
            spin_right += r * flow
    c, s = math.cos(angle), math.sin(angle)
    deposit = spin_left * np.array([0., 1.]) - spin_right * np.array([s, c])
    # Columns: transverse directions of the fixed and of the free layer.
    parts = np.linalg.solve(np.array([[1., -c], [0., s]]), deposit)
    return parts[1] / total


for pl, pr, angle in ((0.65, 0.65, 2.8), (0.3, 0.8, 1.1), (0.7, 0.2, 0.4)):
    formula = pl * math.sin(angle) / (1 + pl * pr * math.cos(angle))
    assert abs(channel_torque(pl, pr, angle) - formula) < 1e-12

# Device derivatives, monotonic currents and strong-inversion limit.
for x in (0.05, 0.2, 0.6):
    d = 1e-5
    slope = (transistor(x + d)[0] - transistor(x - d)[0]) / (2 * d)
    assert abs(slope / transistor(x)[1] - 1) < 1e-5
    for c in (-1.0, 0.3, 1.0):
        slope = (junction(x + d, c)[0] - junction(x - d, c)[0]) / (2 * d)
        assert abs(slope / junction(x, c)[1] - 1) < 1e-6
for c in (-1.0, 1.0):
    assert np.all(np.diff([junction(x, c)[0]
                           for x in np.linspace(0, 1, 201)]) > 0)
triode = BETA * ((V_GATE - V_THRESH) * 0.2 - SLOPE * 0.2**2 / 2)
assert abs(transistor(0.2)[0] / triode - 1) < 1e-3

# Linear growth and the true Jacobian of one nonlinear time step.
v_ap, v_p = dc_node(V_WRITE, -1), dc_node(V_WRITE, 1)
vj_ap, vj_p = V_WRITE - v_ap, V_WRITE - v_p
torque = KAPPA * vj_ap
kx, ky = 2 * K, 2 * K + 2 * K2
torque_c = ALPHA * (2 * K + K2)
v_critical = torque_c / KAPPA
rates = np.roots([1 + ALPHA**2, ALPHA * (kx + ky) - 2 * torque,
                  torque**2 + kx * ky]) / J
growth, omega = float(rates[0].real), float(abs(rates[0].imag))
node_rate = (junction(vj_ap, -1)[1] + transistor(v_ap)[1]) / CAP


def step_map(bitline, v, h, theta):
    matrix, d = np.empty((3, 3)), 1e-5
    for column in range(3):
        ends = []
        for sign in (1, -1):
            state = np.array([0., 0., v])
            state[column] += sign * d
            m, new_v, _ = advance(np.array([state[0], state[1], -1.]),
                                  float(state[2]), h, bitline, theta=theta)
            ends.append(np.array([m[0], m[1], new_v]))
        matrix[:, column] = (ends[0] - ends[1]) / (2 * d)
    return matrix


all_rates = np.array([rates[0], rates[1], -node_rate])
for theta, h in ((0.5, 0.002), (1.0, 0.002), (0.5, 0.040)):
    factors = (1 + (1 - theta) * h * all_rates) / (1 - theta * h * all_rates)
    measured = np.poly(step_map(V_WRITE, v_ap, h, theta))
    assert np.max(np.abs(measured - np.poly(factors))) < 1e-6
ringing = (1 - 0.02 * node_rate) / (1 + 0.02 * node_rate)
assert ringing < 0

for fraction in (0.95, 1.05):
    vj = fraction * v_critical
    node = brentq(lambda v: transistor(v)[0] - junction(vj, -1)[0], 0, 1,
                  xtol=1e-14)
    radius = max(abs(np.linalg.eigvals(step_map(vj + node, node, 0.002, 0.5))))
    assert (radius > 1) == (fraction > 1)


# Axisymmetric switching by a one-dimensional integral and a DC load line.
def integral_time(tilt):
    def inverse_speed(z):
        local_torque = KAPPA * (V_WRITE - dc_node(V_WRITE, z))
        return ((1 + ALPHA**2) * J /
                ((1 - z * z) * (local_torque + 2 * ALPHA * K * z)))
    return quad(inverse_speed, -math.cos(tilt), 0, epsabs=1e-9,
                epsrel=1e-8, limit=100)[0]


time_integral = integral_time(TILT)
axis_runs = [run(h, time_integral + 0.15, lambda t: V_WRITE,
                 v_start=dc_node(V_WRITE, START[2]), k2=0.0, cap=0.5 * MICRO)
             for h in (0.008, 0.004, 0.002, 0.001)]
axis_times = [crossing(r) for r in axis_runs]
time_axis = axis_times[-1]
assert abs(time_axis / time_integral - 1) < 1e-3
# Without K2 the azimuth has no influence on the switching time.
order_axis = math.log2((axis_times[1] - axis_times[2])
                       / (axis_times[2] - axis_times[3]))
assert 1.8 < order_axis < 2.2, f"axial timing order {order_axis}"
# The coarse run closes its magnetic ledger and still switches at a wrong time.
axis_delay = axis_times[0] - time_integral
assert abs(axis_runs[0].mag_gap) < 1e-9
assert abs(axis_delay) > 0.005, f"coarse axial delay {axis_delay}"


# Independent explicit solution, with energy integrals carried as unknowns.
def explicit_rhs(t, y):
    x, yy, z, v = y[:4]
    bit = pulse(t)
    vj = bit - v
    tq = KAPPA * vj
    gy, gz = 2 * K2 * yy, -2 * K * z
    ax = (yy * gz - z * gy - tq * x * z) / J
    ay = (-x * gz - tq * yy * z) / J
    az = (x * gy + tq * (1 - z * z)) / J
    den = 1 + ALPHA**2
    dx = (ax + ALPHA * (yy * az - z * ay)) / den
    dy = (ay + ALPHA * (z * ax - x * az)) / den
    dz = (az + ALPHA * (x * ay - yy * ax)) / den
    ij, idrain = junction(vj, z)[0], transistor(v)[0]
    return [dx, dy, dz, (ij - idrain) / CAP,
            ALPHA * J * (dx * dx + dy * dy + dz * dz),
            tq * (yy * dx - x * dy), vj * ij, v * idrain, bit * ij]


reference = solve_ivp(explicit_rhs, (0, T_END), [*START, *([0.0] * 6)],
                      method="DOP853", rtol=1e-11, atol=1e-10,
                      max_step=0.005, dense_output=True)
assert reference.success
grid = np.arange(601) * 0.008
ref_states = reference.sol(grid)
index = int(np.flatnonzero((ref_states[2, :-1] < 0)
                           & (ref_states[2, 1:] >= 0))[0])
time_ref = brentq(lambda t: reference.sol(t)[2], grid[index], grid[index + 1])
crossing_speed = explicit_rhs(time_ref, reference.sol(time_ref))[2]

steps = (0.008, 0.004, 0.002, 0.001, 0.0005)
results = [run(h) for h in steps]
times = [crossing(r) for r in results]
state_errors = []
for h, result in zip(steps, results):
    stride = int(round(0.008 / h))
    difference = result.m[::stride] - ref_states[:3].T
    state_errors.append(float(np.max(np.linalg.norm(difference, axis=1))))
    assert abs(result.mag_gap) < 1e-9
    assert abs(result.elec_gap) < 1e-5
    assert np.max(np.abs(np.linalg.norm(result.m, axis=1) - 1)) < 1e-10
    assert result.m[-1, 2] > 0.8
time_errors = [t - time_ref for t in times]
order_time = math.log2(abs(time_errors[-2] / time_errors[-1]))
order_state = math.log2(state_errors[-2] / state_errors[-1])
report = f"state errors {state_errors}, time errors {time_errors}"
# The interval allows for higher powers of the finite steps.
assert 1.8 < order_state < 2.2, report
# Delay and phase errors may cancel in the switching time, so it is bounded
# by the trajectory error instead of being assigned an order of its own.
for te, se in zip(time_errors, state_errors):
    assert abs(te) * crossing_speed < se, report
assert state_errors[0] > 0.1, report   # despite closed ledgers
fine = results[-1]
assert np.max(np.abs(fine.ledger / reference.y[4:, -1] - 1)) < 5e-3

# Backward Euler can suppress the physical instability and shorten m.
h_euler = 2 * growth / (growth**2 + omega**2)
assert 0.001 < h_euler < 0.004
euler_fine, euler_coarse = run(0.001, theta=1.0), run(0.004, theta=1.0)
plane_fine = np.hypot(euler_fine.m[:, 0], euler_fine.m[:, 1])
plane_coarse = np.hypot(euler_coarse.m[:, 0], euler_coarse.m[:, 1])
assert max(plane_fine) > 2 * plane_fine[0]
assert plane_coarse[-1] < 0.5 * plane_coarse[0]
assert np.max(euler_coarse.m[:, 2]) < 0
length_euler = float(np.linalg.norm(euler_fine.m[-1]))
assert length_euler < 0.98
assert abs(1 - length_euler**2 - euler_fine.path) < 1e-9

# Sizes of neglected effects; material inputs here are rough values.
thermal_tilt = math.sqrt(KT / K)
late = integral_time(thermal_tilt * math.sqrt(-math.log(0.9)))
early = integral_time(thermal_tilt * math.sqrt(math.log(10)))
spread = late - early
linear_spread = 0.5 * math.log(math.log(10) / -math.log(0.9)) / growth
assert abs(spread / linear_spread - 1) < 0.1
BARRIER, HEAT_K, STIFFNESS, V_SAT = 1.0, 20.0, 20e-12, 1e5
vj_path = np.array([pulse(t) for t in fine.t]) - fine.v
barrier_field = float(max(vj_path)) / BARRIER * 10
power = max(vj * junction(vj, z)[0] / MICRO
            for vj, z in zip(vj_path, fine.m[:, 2]))
heating = power * 1e-6 / (8 * HEAT_K * DIAMETER / 2 * 1e-9)
wall = math.pi * math.sqrt(STIFFNESS / (K * sc.e / (VOLUME * 1e-27))) * 1e9
sat_factor = 1 / (1 + MOBILITY * 1e-4 * v_ap / (2 * V_SAT * LENGTH * 1e-9))
vj_shift = (dc_node(V_WRITE, -1, sat_factor) - v_ap) * 1e3
speed = np.max(np.linalg.norm(np.diff(fine.m, axis=0), axis=1)) / steps[-1]
reaction = HBAR * POL * speed / 2 * 1e6
gate_energy = COX * WIDTH * LENGTH * 1e-18 * V_GATE**2 / sc.e

print(f"Fe layer: diameter {DIAMETER:.0f} nm, thickness {THICKNESS:.1f} nm")
print(f"Fe lattice {LATTICE:.3f} nm; moment {ATOM_MOMENT:.1f} Bohr magnetons")
print(f"Atoms {ATOMS:.4g}; angular momentum {SPIN:.4g} hbar")
print(f"K {K:.2f} eV; K2 {K2:.2f} eV; damping {ALPHA:.3f}; tilt {TILT:.2f} rad")
print(f"RA {RA:.1f} ohm um2; polarization {POL:.2f}; V_half {V_HALF:.1f} V")
print(f"Zero-bias R: parallel {R_PAR:.0f}, antiparallel {R_ANTI:.0f} ohm")
print(f"Mean conductance G0 {G_MEAN_US:.2f} uS")
print(f"Channel: W {WIDTH:.0f} nm, L {LENGTH:.0f} nm, oxide {OXIDE:.1f} nm")
print(f"Mobility {MOBILITY:.0f} cm2/Vs; beta {BETA_UA:.1f} uA/V2")
print(f"Gate {V_GATE:.1f} V; threshold {V_THRESH:.1f} V; slope {SLOPE:.2f}")
print(f"Node capacitance {CAP_FF:.1f} fF; temperature 300 K")
print(f"Pulse {V_WRITE:.1f} V; ramps {RAMP:.1f} ns; fall at {FALL_START:.1f} ns")
print(f"Run length {T_END:.1f} ns")
for name, vj, c in (("antiparallel", vj_ap, -1), ("parallel", vj_p, 1)):
    current = junction(vj, c)[0] / MICRO
    print(f"DC {name}: V {vj:.4f} V, I {current:.2f} uA, "
          f"R {vj / current * 1e6:.0f} ohm")
print(f"Torque {torque:.5f} eV; threshold {torque_c:.5f} eV")
print(f"Critical junction voltage {v_critical:.4f} V")
print(f"Growth {growth:.4f} /ns; precession {omega:.3f} rad/ns")
print(f"Node time {1000 / node_rate:.3f} ps; factor at 40 ps {ringing:.4f}")
print(f"K2=0 switch: integral {time_integral:.5f}, 1 ps {time_axis:.5f} ns")
print(f"K2=0: timing order {order_axis:.3f}; 8 ps delay {axis_delay*1000:.2f} ps")
print(f"Reference switch {time_ref:.6f} ns; mz speed {crossing_speed:.3f} /ns")
for h, t, te, se, r in zip(steps, times, time_errors, state_errors, results):
    print(f"h {h*1000:.1f} ps: switch {t:.6f} ns, error {te*1000:+.4f} ps")
    print(f"  state error {se:.3e}; Newton mean {r.newton:.2f}")
    print(f"  ledger gaps: magnetic {r.mag_gap:.1e}, "
          f"electric {r.elec_gap:.1e} eV")
print(f"Last pair: state order {order_state:.3f}; "
      f"timing order, untested {order_time:.3f}")
print(f"Magnetic energy: start {energy(fine.m[0], K2):.5f}, "
      f"end {energy(fine.m[-1], K2):.5f} eV")
print(f"Torque work {fine.ledger[1]:.5f}; damping heat {fine.ledger[0]:.5f} eV")
print(f"Supply energy {fine.ledger[4]:.6g} eV "
      f"= {fine.ledger[4] * sc.e * 1e15:.2f} fJ")
print(f"Junction input {fine.ledger[2]:.6g} eV")
print(f"Transistor heat {fine.ledger[3]:.6g} eV")
print(f"Final mz {fine.m[-1, 2]:.5f}; node voltage {fine.v[-1]:.3e} V")
print(f"Euler suppression above {h_euler*1000:.3f} ps")
print(f"Euler 4 ps: final mz {euler_coarse.m[-1, 2]:.5f}")
print(f"Euler 1 ps: final length {length_euler:.5f}")
print(f"Thermal rms tilt {thermal_tilt:.4f} rad; 10-90% spread {spread:.3f} ns")
print(f"Barrier {BARRIER:.1f} nm; peak field {barrier_field:.2f} MV/cm")
print(f"Peak junction power {power:.2f} uW; heating estimate {heating:.1f} K")
print(f"Heat conductivity input {HEAT_K:.0f} W/mK")
print(f"Wall width {wall:.1f} nm; stiffness input {STIFFNESS*1e12:.0f} pJ/m")
print(f"Velocity limit {V_SAT:.1e} m/s; channel factor {sat_factor:.3f}")
print(f"Junction-voltage loss, factor held fixed: {vj_shift:.1f} mV")
print(f"Reaction-voltage scale {reaction:.2f} uV")
print(f"Gate-charging energy scale {gate_energy:.0f} eV")
print(f"Torque/anisotropy stiffness {torque / (2*K):.4f}")
print("checks complete")
```

It prints:

```
Fe layer: diameter 40 nm, thickness 1.0 nm
Fe lattice 0.287 nm; moment 2.2 Bohr magnetons
Atoms 1.063e+05; angular momentum 1.169e+05 hbar
K 1.50 eV; K2 0.05 eV; damping 0.010; tilt 0.13 rad
RA 5.0 ohm um2; polarization 0.65; V_half 0.6 V
Zero-bias R: parallel 3979, antiparallel 9801 ohm
Mean conductance G0 176.68 uS
Channel: W 135 nm, L 90 nm, oxide 1.5 nm
Mobility 200 cm2/Vs; beta 690.6 uA/V2
Gate 1.2 V; threshold 0.4 V; slope 1.25
Node capacitance 5.0 fF; temperature 300 K
Pulse 0.8 V; ramps 0.2 ns; fall at 4.0 ns
Run length 4.8 ns
DC antiparallel: V 0.6170 V, I 86.63 uA, R 7122 ohm
DC parallel: V 0.5336 V, I 116.53 uA, R 4580 ohm
Torque 0.14556 eV; threshold 0.03050 eV
Critical junction voltage 0.1293 V
Growth 1.4946 /ns; precession 39.633 rad/ns
Node time 8.738 ps; factor at 40 ps -0.3919
K2=0 switch: integral 1.74541, 1 ps 1.74577 ns
K2=0: timing order 2.000; 8 ps delay 27.61 ps
Reference switch 1.921575 ns; mz speed 1.453 /ns
h 8.0 ps: switch 1.909838 ns, error -11.7370 ps
  state error 6.306e-01; Newton mean 3.51
  ledger gaps: magnetic 5.2e-15, electric 5.8e-10 eV
h 4.0 ps: switch 1.919609 ns, error -1.9654 ps
  state error 1.874e-01; Newton mean 3.00
  ledger gaps: magnetic 7.2e-16, electric 2.1e-09 eV
h 2.0 ps: switch 1.921388 ns, error -0.1864 ps
  state error 4.942e-02; Newton mean 3.00
  ledger gaps: magnetic -1.8e-15, electric 1.5e-09 eV
h 1.0 ps: switch 1.921555 ns, error -0.0197 ps
  state error 1.253e-02; Newton mean 2.99
  ledger gaps: magnetic 1.0e-14, electric 4.7e-10 eV
h 0.5 ps: switch 1.921572 ns, error -0.0031 ps
  state error 3.145e-03; Newton mean 2.96
  ledger gaps: magnetic -5.0e-16, electric 1.2e-08 eV
Last pair: state order 1.995; timing order, untested 2.669
Magnetic energy: start -1.47479, end -1.49927 eV
Torque work 0.43711; damping heat 0.46159 eV
Supply energy 2.03603e+06 eV = 326.21 fJ
Junction input 1.44459e+06 eV
Transistor heat 591442 eV
Final mz 0.99976; node voltage 5.552e-26 V
Euler suppression above 1.900 ps
Euler 4 ps: final mz -0.98795
Euler 1 ps: final length 0.74001
Thermal rms tilt 0.1313 rad; 10-90% spread 1.028 ns
Barrier 1.0 nm; peak field 6.20 MV/cm
Peak junction power 62.18 uW; heating estimate 19.4 K
Heat conductivity input 20 W/mK
Wall width 32.1 nm; stiffness input 20 pJ/m
Velocity limit 1.0e+05 m/s; channel factor 0.831
Junction-voltage loss, factor held fixed: 29.6 mV
Reaction-voltage scale 4.31 uV
Gate-charging energy scale 2514 eV
Torque/anisotropy stiffness 0.0485
checks complete
```
